# Traction-free strains in a tilted wurtzite film: algorithm and errors

## Definitions and conventions

A uniform film occupies a layer with normal $z$. Its $c$ axis is tilted from $z$ toward $+x$ by the angle $\theta$. Strains are measured from the film's own stress-free lattice, and tension is positive. The in-plane strains are imposed:

$$\varepsilon_{xx}=\varepsilon_{yy}=e,\qquad \varepsilon_{xy}=0 .$$

The top surface is free. Because the film is uniform, its stress is the same at every depth, so $\sigma_{xz}=\sigma_{yz}=\sigma_{zz}=0$ throughout. The unknowns are $\varepsilon_{zz}$ and the engineering shears $\gamma_{xz}=2\varepsilon_{xz}$ and $\gamma_{yz}=2\varepsilon_{yz}$.

Elasticity is linear, with the hexagonal constants $C_{11},C_{12},C_{13},C_{33},C_{44}$ and $C_{66}=(C_{11}-C_{12})/2$. The response is then unchanged by rotation about $c$, and the crystal axis $\hat m\perp\hat c$ can be put in the $xz$ plane. With $s=\sin\theta$ and $c=\cos\theta$, in film components,

$$\hat m=(c,0,-s),\qquad \hat c=(s,0,c),$$

so that $\hat x=c\,\hat m+s\,\hat c$ and the normal is $n=-s\,\hat m+c\,\hat c$. Repeated indices are summed, and $\mathrm{sym}(u\otimes v)=\tfrac12(u\otimes v+v\otimes u)$.

## The algorithm

For each tilt:

1. Form $R$, whose columns are $\hat m,\hat y,\hat c$, and rotate the stiffness: $C'_{ijkl}=R_{ia}R_{jb}R_{kp}R_{lq}C_{abpq}$.
2. Write $\varepsilon=\varepsilon^{\rm in}+\mathrm{sym}(b\otimes n)$, with $\varepsilon^{\rm in}=\mathrm{diag}(e,e,0)$ and $b=(\gamma_{xz},\gamma_{yz},\varepsilon_{zz})$.
3. Set $\sigma_{i3}=0$ and solve
$$K_{ik}b_k=-C'_{i3kl}\,\varepsilon^{\rm in}_{kl},\qquad K_{ik}=C'_{i3k3}.$$
4. Obtain the in-plane stresses from $\sigma=C':\varepsilon$.

The solution is unique. The number $b_iK_{ik}b_k$ is twice the elastic energy density of the strain $\mathrm{sym}(b\otimes n)$. This strain is nonzero for $b\neq0$, so in a stable crystal the energy is positive and $K$ is positive definite.

The vector $b$ also has a geometrical meaning. If the substrate fixes the in-plane displacements and the surface stays flat, $\gamma_{xz}=\partial u_x/\partial z$. A line of atoms initially along $z$ then leans toward $+x$ by the angle $\gamma_{xz}$.

## Closed form

A second split of the strain makes the algebra short:

$$\varepsilon=eI+\mathrm{sym}(a\otimes n),\qquad a=(\gamma_{xz},\gamma_{yz},\varepsilon_{zz}-e).$$

The uniform part $eI$ produces a stress that is diagonal in crystal axes, $e\,\mathrm{diag}(P,P,Q)$, with

$$P=C_{11}+C_{12}+C_{13},\qquad Q=2C_{13}+C_{33}.$$

Its traction on the surface has crystal components $e(-Ps,0,Qc)$.

For the second part, the strains in the $\hat m\hat c$ plane are $\varepsilon_{mm}=-s a_m$, $\varepsilon_{cc}=c a_c$ and $2\varepsilon_{mc}=c a_m-s a_c$. The corresponding stresses are

$$\sigma_{mm}=-C_{11}s a_m+C_{13}c a_c,\quad
\sigma_{cc}=-C_{13}s a_m+C_{33}c a_c,\quad
\sigma_{mc}=C_{44}(c a_m-s a_c).$$

The tractions are $-s\sigma_{mm}+c\sigma_{mc}$ and $-s\sigma_{mc}+c\sigma_{cc}$. Define

$$U=C_{11}s^2+C_{44}c^2,\quad V=C_{44}s^2+C_{33}c^2,\quad g=C_{13}+C_{44}.$$

Adding the tractions of both parts and setting the sums to zero gives

$$Ua_m-gsc\,a_c=ePs,\qquad -gsc\,a_m+Va_c=-eQc .$$

The $y$ traction is $(C_{66}s^2+C_{44}c^2)a_y$. Its coefficient is positive, so $\gamma_{yz}=a_y=0$. The remaining determinant is

$$D=UV-g^2s^2c^2 .$$

It is positive because the $2\times2$ matrix is a block of $K$ written in crystal axes. Cramer's rule gives

$$a_m=\frac{es}{D}(PV-gQc^2),\qquad a_c=-\frac{ec}{D}(QU-gPs^2).$$

The shear is the $x$ component, $\gamma_{xz}=c\,a_m+s\,a_c$:

$$\gamma_{xz}=\frac{esc}{D}\left[PV-QU-gQc^2+gPs^2\right].$$

In the bracket, $c^2$ is multiplied by $PC_{33}-QC_{44}-gQ$ and $s^2$ by $PC_{44}-QC_{11}+gP$. Therefore

$$\boxed{\gamma_{xz}=\frac{e\,sc\,(Ac^2-Bs^2)}{D}}$$

$$A=PC_{33}-Q(C_{13}+2C_{44}),\qquad B=QC_{11}-P(C_{13}+2C_{44}).$$

The normal component is $a_z=-s a_m+c a_c$. Substitution and collection of powers give

$$\varepsilon_{zz}=e\left(1-\frac ND\right),$$

$$N=C_{44}(Qc^4+Ps^4)+\left[PC_{33}+QC_{11}-(P+Q)g\right]s^2c^2 .$$

The in-plane stresses use the same $a_m$ and $a_c$. Since $\varepsilon_{mm}=e-sa_m$ and $\varepsilon_{cc}=e+ca_c$,

$$\sigma_{yy}=eP-C_{12}s\,a_m+C_{13}c\,a_c .$$

The trace of the stress is $(C:I):\varepsilon$. As $\sigma_{zz}=0$,

$$\sigma_{xx}+\sigma_{yy}=e(2P+Q)-Ps\,a_m+Qc\,a_c .$$

The energy density is $w=\tfrac12\sigma:\varepsilon=\tfrac12e(\sigma_{xx}+\sigma_{yy})$, because every stress component with a $z$ index vanishes.

## Where the shear vanishes

The factor $sc$ makes the shear zero at $0^\circ$ and $90^\circ$ for any stable hexagonal constants. At these tilts the elastic response is unchanged by $x\to-x$, whereas $\gamma_{xz}$ changes sign.

The two ends need not be the only zeros. As $s^2$ runs from 0 to 1, $Ac^2-Bs^2$ varies linearly from $A$ to $-B$. There are three situations:

- If $AB>0$, there is one interior zero, at $\tan^2\theta_*=A/B$, and the lean reverses there.
- If $AB<0$, or if just one of $A,B$ is zero, there is no interior zero.
- If $A=B=0$, the shear vanishes at every tilt.

An isotropic solid belongs to the last class. With Lamé constants $\lambda,\mu$ it has $P=Q=3\lambda+2\mu$ and $C_{13}+2C_{44}=\lambda+2\mu=C_{11}=C_{33}$, so both coefficients cancel.

At $0^\circ$, $D=C_{33}C_{44}$ and $N=C_{44}Q$, hence $\varepsilon_{zz}=-2eC_{13}/C_{33}$. At $90^\circ$, $D=C_{11}C_{44}$ and $N=C_{44}P$, hence $\varepsilon_{zz}=-e(C_{12}+C_{13})/C_{11}$. The shear slopes follow by keeping the first power of the small angle:

$$\left.\frac{d\gamma_{xz}}{d\theta}\right|_{0}=\frac{eA}{C_{33}C_{44}},\qquad
\left.\frac{d\gamma_{xz}}{d\theta}\right|_{90^\circ}=\frac{eB}{C_{11}C_{44}} .$$

Under tension ($e>0$), the second is positive for $B>0$ because a negative shear is then rising back to zero.

## Worked example

Take $C_{11},C_{12},C_{13},C_{33},C_{44}=380,140,100,400,100$ GPa and $e=1\%$. Then $P=620$ GPa, $Q=600$ GPa, and

$$A=620(400)-600(300)=68000\ \mathrm{GPa}^2,$$
$$B=600(380)-620(300)=42000\ \mathrm{GPa}^2 .$$

At $30^\circ$, $s^2=0.25$, $c^2=0.75$ and $sc=0.4330$. Thus $U=95+75=170$ GPa, $V=25+300=325$ GPa and $g=200$ GPa, which give

$$D=170(325)-200^2(0.1875)=47750\ \mathrm{GPa}^2,$$

$$\gamma_{xz}=0.01\,(0.4330)\,\frac{51000-10500}{47750}=3.67\times10^{-3}.$$

For the normal strain,

$$N=100(337.5+38.75)+232000(0.1875)=81125\ \mathrm{GPa}^2,$$

$$\varepsilon_{zz}=0.01\left(1-\frac{81125}{47750}\right)=-6.99\times10^{-3}.$$

The film becomes thinner, and its atomic lines lean by 3.67 mrad, or $0.21^\circ$. The stresses are $\sigma_{xx}=3.82$ GPa and $\sigma_{yy}=4.27$ GPa. Equal strains therefore do not produce equal stresses. The energy density is $\tfrac12(0.01)(8.09)\ \mathrm{GPa}=40.4\ \mathrm{MJ/m^3}$.

The interior zero lies at

$$\theta_*=\arctan\sqrt{68000/42000}=51.8^\circ .$$

The shear peaks at $4.06\times10^{-3}$ near $22.7^\circ$, passes through zero at $\theta_*$, and reaches $-2.21\times10^{-3}$ near $71.5^\circ$.

A second crystal differs only in $C_{33}=280$ GPa. It has $A=29600$ and $B=-3600$ GPa$^2$, so the shear keeps one sign between the ends. A search for sign changes found no interior zero, as the classification requires.

## Numerical error

**Rounding.** To first order, relative errors in $K$ and in the right-hand side are amplified in $b$ by at most the condition number of $K$. At $30^\circ$ the $xz$ block has trace $170+325=495$ GPa and determinant 47750 GPa$^2$. Its eigenvalues are $247.5\pm116.2$ GPa. The $y$ eigenvalue is $120(0.25)+100(0.75)=105$ GPa, so the condition number is $363.7/105\approx3.5$. The solve is well conditioned.

Near a zero of the shear, error should be measured relative to $e$, since error relative to $\gamma_{xz}$ diverges there. At $\theta_*$ only the derivative of the vanishing factor contributes to the slope. That derivative is $-2sc(A+B)$, and $s^2c^2=AB/(A+B)^2$, so

$$\frac1e\frac{d\gamma_{xz}}{d\theta}=-\frac{2AB}{(A+B)D(\theta_*)}\approx-1.06\ \text{per radian}.$$

A shear error $\eta e$ therefore moves the root by about $\eta/1.06$ radians.

The closed strains were tested against the $3\times3$ solve for the example and eight random stable sets of constants, at 31 tilts each. The largest difference was $1.2\times10^{-15}e$. A separate calculation applied unit plane stresses, found their strains from the compliance, and combined them to match the imposed in-plane strain. It differed from the solve by at most $6.9\times10^{-16}e$. The computed $|\gamma_{xz}|$ was zero at $0^\circ$ and $6.8\times10^{-19}$ at $90^\circ$. The latter is the size expected from storing $\pi/2$ with an error of about $6\times10^{-17}$, multiplied by the end slope $11.05\times10^{-3}$ per radian.

**Sampling.** Suppose the root is found by linear interpolation between tilts $\theta_1<\theta_*<\theta_2$. The interpolation remainder at $\theta_*$, divided by the chord slope $m$, gives

$$|\delta\theta|=\frac{|\gamma''(\xi)|}{2|m|}(\theta_*-\theta_1)(\theta_2-\theta_*)$$

for some $\xi$ in the interval. The product of the two distances is at most a quarter of the squared step, so the bound on the error falls as the square of the step. On a $15^\circ$ sweep the neighbouring values are $1.3000\times10^{-3}$ at $45^\circ$ and $-1.3430\times10^{-3}$ at $60^\circ$. Interpolation gives $45^\circ+15^\circ(1.3000/2.6430)=52.4^\circ$, which is $0.5^\circ$ too high. The same sweep underestimates the maximum shear by 9.5%, since its largest sample is $3.67\times10^{-3}$. A bracketed root search and a continuous maximization reduce these errors to the tolerance of the solver.

**Input constants.** $A$ and $B$ are differences of large products, which amplifies relative errors in the constants. Those errors are far larger than rounding errors, so they limit the accuracy of the root. Differentiating $\ln\tan^2\theta_*=\ln A-\ln B$ gives

$$\delta\theta_*=\frac{sc}{2}\left(\frac{\delta A}{A}-\frac{\delta B}{B}\right),\qquad sc=\frac{\sqrt{AB}}{A+B}=0.486 .$$

For $C_{44}$, $\partial A/\partial C_{44}=-2Q$ and $\partial B/\partial C_{44}=-2P$. A change of $+1$ GPa gives $0.243(-1200/68000+1240/42000)=0.0029$ rad, or $+0.17^\circ$. The same differentiation gives $-0.02^\circ$, $+0.18^\circ$, $-0.11^\circ$ and $-0.06^\circ$ per GPa for $C_{11},C_{12},C_{13}$ and $C_{33}$. If each constant is uncertain by 5 GPa and every error has the sign that pushes the root the same way, the linear estimate is $2.7^\circ$; solving again with those shifted constants gives $+3.1^\circ$ and $-2.4^\circ$. Decimals of a degree in $\theta_*$ therefore describe the chosen model, not a material known to that accuracy.

## Model error and real films

The constants are round values in the rough range of wurtzite GaN and AlN. Within that range the result varies widely: two sets quoted for AlN, $396,137,108,373,116$ GPa and $345,125,120,395,118$ GPa, give $\theta_*=57.9^\circ$ and $41.3^\circ$ and shears at $30^\circ$ of $2.3\times10^{-3}$ and $0.3\times10^{-3}$. This spread exceeds most of the corrections below, so the example is not a prediction for either material. A tensile strain of 1% is of the size met in AlGaN with roughly 40% aluminium grown on GaN. The comparisons below hold the tilt at $30^\circ$ and change one assumption at a time.

**Unequal misfit.** Coherent growth on an equally tilted wurtzite substrate generally imposes different misfits $e_a$ and $e_c$ along $a$ and $c$. To first order, $\varepsilon_{xx}=e_ac^2+e_cs^2$ and $\varepsilon_{yy}=e_a$. With $e_a=1\%$ and $e_c/e_a=0.8$, the shear falls by 2.5% to $3.58\times10^{-3}$, and the interior zero moves to $52.8^\circ$. For AlGaN on GaN the ratio is nearer 1.6, a rough value. The shear at fixed tilt is linear in this ratio, so it would rise by three times the previous change, to about $3.9\times10^{-3}$.

**Piezoelectricity.** With no free charge, $D_z=e_{zkl}\varepsilon_{kl}+\kappa E_z=0$, where $e_{zkl}$ are piezoelectric coefficients and $\kappa$ is the permittivity. Eliminating $E_z$ adds $e_{zij}e_{zkl}/\kappa$ to the stiffness. For rough coefficients $e_{31},e_{33},e_{15}=-0.4,0.8,-0.3$ C/m$^2$ and relative permittivity 10, the shear rises by 3.7% to $3.81\times10^{-3}$, and the zero moves to $51.4^\circ$. The field is 0.36 MV/cm at $30^\circ$ and 1.33 MV/cm at $0^\circ$. The latter is below the rough breakdown field of GaN, about 3 MV/cm, but not negligible beside it. If free charge screens the field completely, the purely elastic result returns. Spontaneous polarization is omitted. In III-nitrides its contribution to the field can be as large as the piezoelectric one or larger, so the values above are not the total field and do not show that an unscreened film stays below breakdown. That extra field also strains the film. With the same coefficients and no field in the substrate, a difference of 0.02 C/m$^2$ in spontaneous polarization along $c$ between film and substrate shifts the shear at $30^\circ$ by about $0.7\times10^{-3}$, up or down according to its sign, and moves the interior zero from $51.4^\circ$ to $52.9^\circ$ or $49.5^\circ$. When the two contributions add, as in tensile AlGaN on GaN, the unscreened field at $0^\circ$ reaches about 3.5 MV/cm, above the rough breakdown value quoted for GaN. The 3.7% is therefore only the part caused by strain-induced polarization, not the full electrical correction.

**Pressure and temperature.** The mean pressure is $-2.70$ GPa. Shifting $C_{44}$ by 0.5 times this pressure and the other four constants by 4 times it raises the shear by 0.6%. These factors are rough: with 2 or 6 in place of 4, the change is $+1.6\%$ or $-0.5\%$. This estimate does not replace a full nonlinear calculation. A common thermal softening factor cancels from the strains. A thermal expansion difference of $2\times10^{-6}$/K over 700 K adds or removes 0.14% strain, depending on its sign. If that strain is equibiaxial, all strains change by 14% and $\theta_*$ stays fixed.

**Plastic relaxation.** The resolved shear stress on the basal plane is $\tau=|\hat c\cdot\sigma\cdot\hat m|=sc\,\sigma_{xx}=1.65$ GPa. Consider an edge dislocation along $y$ at depth $h$, with Burgers length $b_0=0.32$ nm along $\hat m$; this assumes that the film is tilted toward an $a$ axis. The slipped strip has width $h/s$. Equating the work $\tau b_0h/s$ to a rough isotropic line energy, with Poisson ratio $\nu=0.25$, gives

$$h=\frac{C_{44}b_0s}{4\pi(1-\nu)\tau}\ln\frac{4h}{b_0}\approx4\ \mathrm{nm}.$$

The factor 4 in the logarithm is a rough allowance for the core; factors from 1 to 8 give 1.7 to 4.9 nm, and the anisotropic edge energy factor (159 GPa in place of $C_{44}/(1-\nu)=133$ GPa) gives 5.1 nm, so only the order, a few nanometres, is meaningful. In this estimate a thicker film can lower its energy by basal slip, although obstacles to glide may keep it coherent. Once slip occurs, $\varepsilon_{xx}$ departs from $\varepsilon_{yy}$ and the equibiaxial formulas no longer apply. The solve in step 3 still applies to the elastic part if the new in-plane strains are supplied. Film edges, where the stress varies in the plane, need a separate calculation.

The full sweep is listed in the numerical output.

## Computed values

```
C11 C12 C13 C33 C44 (GPa): 380 140 100 400 100
imposed in-plane strain e = 1.00 %
P = 620 GPa, Q = 600 GPa
A = 68000 GPa^2, B = 42000 GPa^2
30 deg: D = 47750.0 GPa^2, N = 81125.0 GPa^2
30 deg: gamma_xz = 3.6727 e-3
30 deg: eps_xz (half of gamma) = 1.8363 e-3
30 deg: eps_zz = -6.9895 e-3
sweep: tilt(deg) gamma_xz(1e-3) eps_zz(1e-3) sxx(GPa) syy(GPa) energy(MJ/m^3)
  0    0.0000   -5.0000   4.7000   4.7000   47.000
 15    3.5568   -5.7239   4.3769   4.5499   44.634
 30    3.6727   -6.9895   3.8220   4.2675   40.448
 45    1.3000   -7.7000   3.5400   4.0500   37.950
 60   -1.3430   -7.5668   3.6684   3.9396   38.040
 75   -2.1177   -6.8137   4.0963   3.9123   40.043
 90   -0.0000   -6.3158   4.3684   3.9158   41.421
|gamma_xz| at 0 and 90 deg: 0.0e+00, 6.8e-19
slope of gamma_xz at 0 deg = 17.000 e-3 per rad
slope of gamma_xz at 90 deg = 11.053 e-3 per rad
interior zero: formula 51.8360 deg, root search 51.8360 deg
largest gamma_xz = 4.0586 e-3 at 22.70 deg
most negative gamma_xz = -2.2059 e-3 at 71.54 deg
comparison crystal, C33 = 280 GPa: A = 29600, B = -3600 GPa^2
comparison crystal: interior zeros (deg): none
worst closed-form difference / e = 1.2e-15
worst compliance-route difference / e = 6.9e-16
worst residual traction = 1.8e-15 GPa
Neglected effects, rough inputs; gamma_xz at 30 deg:
piezo inputs e31, e33, e15 = -0.4, 0.8, -0.3 C/m^2; relative permittivity 10
piezo: gamma_xz = 3.8083 e-3, interior zeros (deg): 51.40
piezo: field E_z at 0 deg = 1.331 MV/cm, at 30 deg = 0.355 MV/cm
misfit ratio c/a = 0.8: gamma_xz = 3.5820 e-3
misfit ratio c/a = 0.8: interior zeros (deg): 52.78
mean pressure at 30 deg = -2.697 GPa; dC/dp = 4.0 (C44: 0.5)
pressure-shifted stiffness: gamma_xz = 3.6932 e-3
pressure-shifted stiffness: interior zeros (deg): 51.70
thermal misfit: 2.0e-06 /K over 700 K = 0.140 %, 14.0 % of e
basal slip inputs: Burgers length 0.32 nm, Poisson ratio 0.25
basal resolved shear stress at 30 deg = 1.655 GPa
rough critical thickness at 30 deg = 4.0 nm
```
